# Spin-Channel Transmissions from Conductance and Shot Noise of a Single-Orbital Contact: verification in Python

```python
"""
Result under test: a contact with exactly two spin channels, conductance
g = G/(e^2/h) = 1 and zero-temperature Fano factor F = S/(2 e I) = 0.32 has
the unordered transmissions {0.8, 0.2}; g and F do not fix the spin labels.
S is the one-sided current-noise density, T a channel transmission.
Energies are in meV unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import expit

rng = np.random.default_rng(7)


def invert(g, fano):
    """Larger and smaller transmission from conductance and Fano factor."""
    root = np.sqrt(2*g*(1 - fano) - g*g)
    return np.array([(g + root)/2, (g - root)/2])


def rotation(angle):
    c, s = np.cos(angle/2), np.sin(angle/2)
    return np.array([[c, -s], [s, c]], dtype=complex)


def random_unitary():
    z = rng.normal(size=(2, 2)) + 1j*rng.normal(size=(2, 2))
    return np.linalg.qr(z)[0]


def scattering_matrix(trans, out_left, out_right, in_left, in_right):
    """Unitary 4x4 matrix: two leads, two spins, arbitrary spin mixing."""
    t = np.diag(np.sqrt(trans))
    r = np.diag(np.sqrt(1 - np.array(trans)))
    zero = np.zeros((2, 2))
    left = np.block([[out_left, zero], [zero, out_right]])
    right = np.block([[in_left, zero], [zero, in_right]])
    return left @ np.block([[-r, t], [t, r]]) @ right


def noise_traces(s):
    """Tr(A_ab A_ba) of the left-lead current operator."""
    blocks = [s[:2, :2], s[:2, 2:]]
    a = [[(np.eye(2) if i == j == 0 else 0) - blocks[i].conj().T @ blocks[j]
          for j in range(2)] for i in range(2)]
    return np.array([[np.trace(a[i][j] @ a[j][i]).real
                      for j in range(2)] for i in range(2)])


def conductance_and_fano(s):
    t = s[2:, :2]
    g = np.trace(t.conj().T @ t).real
    return g, noise_traces(s)[0, 1]/g


def thermal_noise_ratio(s, bias, kt):
    """S/(2 e I) by quadrature over Fermi functions."""
    e = np.linspace(-bias/2 - 40*kt, bias/2 + 40*kt, 20001)
    arg = [(e - bias/2)/kt, (e + bias/2)/kt]
    tr = noise_traces(s)
    integrand = sum(tr[i, j]*expit(-arg[i])*expit(arg[j])
                    for i in range(2) for j in range(2))
    g = conductance_and_fano(s)[0]
    return np.trapezoid(integrand, e)/(g*bias) if hasattr(np, "trapezoid") \
        else np.trapz(integrand, e)/(g*bias)


def counting_cumulants(trans, attempts=12):
    """Mean, variance, third cumulant per attempt from explicit probabilities."""
    p = np.array([1.0])
    for t in trans:
        for _ in range(attempts):
            p = np.convolve(p, [1 - t, t])
    n = np.arange(len(p))
    mean = p @ n
    return np.array([mean, p @ (n-mean)**2, p @ (n-mean)**3])/attempts


# ---- recovery of the pair, and its uniqueness ----
g_data, f_data = 1.0, 0.32
pair = invert(g_data, f_data)
a, b = sp.symbols("a b")
solutions = sp.solve([a + b - 1, a*(1-a) + b*(1-b) - sp.Rational(8, 25)],
                     [a, b])
assert len(solutions) == 2
assert np.allclose(sorted(float(s[0]) for s in solutions), sorted(pair))
cum2 = counting_cumulants(pair)
assert np.allclose([cum2[0], cum2[1]/cum2[0]], [g_data, f_data])

for _ in range(200):
    true = rng.uniform(0.02, 0.98, 2)
    s = scattering_matrix(true, *[random_unitary() for _ in range(4)])
    assert np.allclose(s.conj().T @ s, np.eye(4))
    assert np.allclose(invert(*conductance_and_fano(s)),
                       sorted(true, reverse=True), atol=1e-6)

# admissible data region against the roots of the quadratic
inside_count = 0
for _ in range(3000):
    g, f = rng.uniform(0.05, 2), rng.uniform(0, 1)
    roots = np.roots([1, -g, (g*g - g*(1-f))/2])
    physical = (np.all(np.abs(np.imag(roots)) < 1e-12)
                and np.all(np.real(roots) >= 0) and np.all(np.real(roots) <= 1))
    allowed = max(1-g, (g-1)*(2-g)/g) <= f <= 1-g/2
    assert physical == allowed
    inside_count += allowed
assert 100 < inside_count < 2900

# ---- spin labels: rotate the outgoing spin basis ----
label_rows = []
for degrees in (0, 60, 180):
    s = scattering_matrix(pair, np.eye(2), rotation(np.radians(degrees)),
                          np.eye(2), np.eye(2))
    t = s[2:, :2]
    resolved = np.diag(t @ t.conj().T).real
    g, f = conductance_and_fano(s)
    assert np.allclose([g, f], [g_data, f_data])
    label_rows.append((degrees, resolved[0], resolved[1], g, f))
assert np.allclose(label_rows[2][1:3], pair[::-1])
assert abs(label_rows[1][1] - pair[0]) > 0.1

# ---- a three-channel set with the same data ----
third = 0.05
rest_sum = g_data - third
rest_squares = g_data*(1-f_data) - third**2
triple = np.append(invert(rest_sum, 1 - rest_squares/rest_sum), third)
cum3 = counting_cumulants(triple)
assert np.all((triple > 0) & (triple < 1))
assert np.allclose([cum3[0], cum3[1]/cum3[0]], [g_data, f_data])
assert abs(cum2[2]) < 1e-10 and abs(cum3[2]) > 1e-3
for trans, cum in ((pair, cum2), (triple, cum3)):
    assert np.isclose(cum[2], np.sum(trans*(1-trans)*(1-2*trans)), atol=1e-10)

# ---- sensitivities ----
root_d = np.sqrt(2*g_data*(1-f_data) - g_data**2)
signs = np.array([1, -1])
slope_f = -signs*g_data/(2*root_d)
slope_g = 0.5 + signs*(1-f_data-g_data)/(2*root_d)
step = 1e-5
assert np.allclose(slope_f, (invert(g_data, f_data+step)
                             - invert(g_data, f_data-step))/(2*step), atol=1e-7)
assert np.allclose(slope_g, (invert(g_data+step, f_data)
                             - invert(g_data-step, f_data))/(2*step), atol=1e-7)

# ---- rough GaAs constriction parameters ----
bias_mv, temp_k = 0.1, 0.030
barrier, subband = 1.0, 3.0
series_ohm = 500.0
mass_ratio, rashba_mev_nm, length_nm = 0.067, 0.3, 200.0
permittivity, coulomb_nm, g_factor = 13.0, 50.0, 1.0

e, h, kb = const.e, const.h, const.k
kt = kb*temp_k/e*1e3
x = bias_mv/(2*kt)
conductance = g_data*e*e/h
current = conductance*bias_mv*1e-3
shot = 2*e*current*f_data
johnson = 4*kb*temp_k*conductance

# thermal noise: quadrature against closed form, then correction
mixed = scattering_matrix(pair, *[random_unitary() for _ in range(4)])
for test_bias in (0.005, 0.02, bias_mv):
    y = test_bias/(2*kt)
    assert np.isclose(thermal_noise_ratio(mixed, test_bias, kt),
                      (1-f_data)/y + f_data/np.tanh(y), rtol=1e-6)
raw_ratio = thermal_noise_ratio(mixed, bias_mv, kt)
raw_pair = invert(g_data, raw_ratio)
corrected_f = (raw_ratio - 1/x)/(1/np.tanh(x) - 1/x)
corrected_pair = invert(g_data, corrected_f)
assert np.allclose(corrected_pair, pair, atol=1e-5)


# inverted-parabola transmission, energy measured from the barrier top
def barrier_transmission(energy):
    return expit(2*np.pi*energy/barrier)


def integrated_transmission(eps, edge=30.0):
    """Integrate psi'' + (z^2/4 + eps) psi = 0 from an outgoing wave."""
    k = np.sqrt(edge**2/4 + eps)
    dk = edge/(4*k)
    psi = k**-0.5 + 0j
    start = [psi, (1j*k - dk/(2*k))*psi]
    sol = solve_ivp(lambda z, y: [y[1], -(z*z/4 + eps)*y[0]],
                    (edge, -edge), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    psi, dpsi = sol.y[:, -1]
    incoming = (dpsi - dk/(2*k)*psi + 1j*k*psi)/(2j*k)
    return 1/(k*abs(incoming)**2)


levels = barrier/(2*np.pi)*np.log(pair/(1-pair))
for level in levels:
    # tolerance covers the asymptotic wave form used at finite distance
    assert np.isclose(integrated_transmission(level/barrier),
                      barrier_transmission(level), atol=1e-4)
splitting = levels[0] - levels[1]
mu_b = const.physical_constants["Bohr magneton in eV/T"][0]*1e3
field = splitting/(g_factor*mu_b)


def window_data(low, high):
    total = sum(quad(lambda u: barrier_transmission(v+u), low, high)[0]
                for v in levels)
    partition = sum(quad(lambda u: barrier_transmission(v+u)
                         * (1-barrier_transmission(v+u)), low, high)[0]
                    for v in levels)
    return total/(high-low), partition/total


sym = window_data(-bias_mv/2, bias_mv/2)
one = window_data(0, bias_mv)
sym_pair, one_pair = invert(*sym), invert(*one)
leak = barrier_transmission(levels[0] - subband)

# noiseless series resistor: solve the linear circuit for unit source noise
circuit = np.array([[1, -conductance], [series_ohm, 1]])
noise_gain = np.linalg.solve(circuit, [1, 0])[0]
series_g = g_data/(1 + series_ohm*conductance)
assert np.isclose(noise_gain, series_g/g_data)
series_f = f_data*noise_gain**2
# total bias held fixed: current and contact noise both scale with contact bias
series_pair = invert(series_g, series_f)

hbar2_over_m = const.hbar**2/const.m_e/e*1e3*1e18  # meV nm^2
spin_angle = 2*mass_ratio*rashba_mev_nm*length_nm/hbar2_over_m
flip = np.sin(spin_angle/2)**2
coulomb = e/(4*np.pi*const.epsilon_0*permittivity*coulomb_nm*1e-9)*1e3
frequency = e*bias_mv*1e-3/h/1e9


def show(label, value, unit="1"):
    if np.ndim(value):
        text = ", ".join(f"{v:.4f}" for v in value)
    else:
        text = f"{value:.5g}"
    print(f"{label}: {text} [{unit}]")


show("Input g, F", (g_data, f_data))
show("Sum of squared transmissions", np.sum(pair**2))
show("Product of transmissions", np.prod(pair))
show("Square root of discriminant", root_d)
show("Recovered transmissions", pair)
show("Polarization magnitude", (pair[0]-pair[1])/pair.sum())
show("Largest F at this g (spin degenerate)", 1-g_data/2)
for row in label_rows:
    show(f"Spin rotation {row[0]} deg: T_up, T_down, g, F", row[1:])
show("Three-channel set with same g, F", triple)
show("Third cumulant per attempt, three channels", cum3[2])
show("Third cumulant per attempt, two channels", abs(round(cum2[2], 8)))
show("dT/dF, larger and smaller", slope_f)
show("dT/dg, larger and smaller", slope_g)
show("Bias", bias_mv, "mV")
show("Electron temperature (assumed, no Joule heating)", temp_k*1e3, "mK")
show("Thermal energy kT", kt*1e3, "micro-eV")
show("x = eV/(2kT)", x)
show("Conductance", conductance*1e6, "microsiemens")
show("Contact resistance", 1/conductance, "ohm")
show("Current", current*1e9, "nA")
show("Zero-temperature shot noise", shot, "A^2/Hz")
show("Equilibrium thermal noise", johnson, "A^2/Hz")
show("Raw S/(2eI) at this temperature", raw_ratio)
show("Transmissions if heat is ignored", raw_pair)
show("F after thermal correction", corrected_f)
show("Transmissions after thermal correction", corrected_pair)
show("Barrier energy hbar omega_x", barrier, "meV")
show("Spin splitting in barrier model", splitting, "meV")
show("Assumed effective g-factor", g_factor)
show("Field for this splitting (Zeeman term only)", field, "T")
show("Symmetric bias window: g, F", sym)
show("Symmetric bias window: inferred T", sym_pair)
show("One-sided bias window: g from I/V, F", one)
show("One-sided bias window: inferred T", one_pair)
show("Subband spacing", subband, "meV")
show("Next-subband transmission", leak)
show("Series resistance", series_ohm, "ohm")
show("With series resistance: apparent g", series_g)
show("With series resistance: S/(2e G V_contact)", series_f)
show("With series resistance: inferred T", series_pair)
show("Effective mass / electron mass", mass_ratio)
show("Rashba parameter", rashba_mev_nm, "meV nm")
show("Constriction length", length_nm, "nm")
show("Rashba part of spin-orbit rotation angle", spin_angle, "rad")
show("Spin-flip probability (Rashba only, no Zeeman field)", flip)
show("Frequency scale eV/h", frequency, "GHz")
show("Relative permittivity", permittivity)
show("Coulomb distance", coulomb_nm, "nm")
show("Bare Coulomb energy", coulomb, "meV")
print("no test failed")
```

It prints:

```
Input g, F: 1.0000, 0.3200 [1]
Sum of squared transmissions: 0.68 [1]
Product of transmissions: 0.16 [1]
Square root of discriminant: 0.6 [1]
Recovered transmissions: 0.8000, 0.2000 [1]
Polarization magnitude: 0.6 [1]
Largest F at this g (spin degenerate): 0.5 [1]
Spin rotation 0 deg: T_up, T_down, g, F: 0.8000, 0.2000, 1.0000, 0.3200 [1]
Spin rotation 60 deg: T_up, T_down, g, F: 0.6500, 0.3500, 1.0000, 0.3200 [1]
Spin rotation 180 deg: T_up, T_down, g, F: 0.2000, 0.8000, 1.0000, 0.3200 [1]
Three-channel set with same g, F: 0.8113, 0.1387, 0.0500 [1]
Third cumulant per attempt, three channels: 0.03375 [1]
Third cumulant per attempt, two channels: 0 [1]
dT/dF, larger and smaller: -0.8333, 0.8333 [1]
dT/dg, larger and smaller: 0.2333, 0.7667 [1]
Bias: 0.1 [mV]
Electron temperature (assumed, no Joule heating): 30 [mK]
Thermal energy kT: 2.5852 [micro-eV]
x = eV/(2kT): 19.341 [1]
Conductance: 38.74 [microsiemens]
Contact resistance: 25813 [ohm]
Current: 3.874 [nA]
Zero-temperature shot noise: 3.9724e-28 [A^2/Hz]
Equilibrium thermal noise: 6.4184e-29 [A^2/Hz]
Raw S/(2eI) at this temperature: 0.35516 [1]
Transmissions if heat is ignored: 0.7691, 0.2309 [1]
F after thermal correction: 0.32 [1]
Transmissions after thermal correction: 0.8000, 0.2000 [1]
Barrier energy hbar omega_x: 1 [meV]
Spin splitting in barrier model: 0.44127 [meV]
Assumed effective g-factor: 1 [1]
Field for this splitting (Zeeman term only): 7.6234 [T]
Symmetric bias window: g, F: 1.0000, 0.3202 [1]
Symmetric bias window: inferred T: 0.7998, 0.2002 [1]
One-sided bias window: g from I/V, F: 1.1006, 0.2912 [1]
One-sided bias window: inferred T: 0.8456, 0.2550 [1]
Subband spacing: 3 [meV]
Next-subband transmission: 2.605e-08 [1]
Series resistance: 500 [ohm]
With series resistance: apparent g: 0.981 [1]
With series resistance: S/(2e G V_contact): 0.30795 [1]
With series resistance: inferred T: 0.8049, 0.1761 [1]
Effective mass / electron mass: 0.067 [1]
Rashba parameter: 0.3 [meV nm]
Constriction length: 200 [nm]
Rashba part of spin-orbit rotation angle: 0.10551 [rad]
Spin-flip probability (Rashba only, no Zeeman field): 0.0027806 [1]
Frequency scale eV/h: 24.18 [GHz]
Relative permittivity: 13 [1]
Coulomb distance: 50 [nm]
Bare Coulomb energy: 2.2153 [meV]
no test failed
```
